# Apparent Activation Energy of First-Order Deposition with Constant Mass Transfer: a numerical check

```python
"""
Result under test: for first-order surface deposition fed through a stagnant
gas layer, the local apparent activation energy is E/(1 + Da), Da = k/h,
when the transfer velocity h and bulk concentration do not depend on T.

Symbols: k = k0 exp(-E/(R T)) surface reaction velocity; h = D/delta transfer
velocity; D diffusivity; delta layer thickness; x = 1/(R T);
apparent energy = -d ln(flux)/dx.
The reference side solves the discretized diffusion equation with a reactive
boundary and differentiates the computed flux numerically.
"""
import numpy as np
from scipy.constants import R, N_A, e
from scipy.integrate import quad
from scipy.optimize import brentq

E = 150e3               # J/mol
K0 = 1.0e6              # m/s
DIFFUSIVITY = 2.0e-4    # m^2/s
DELTA = 0.01            # m
C_BULK = 0.01           # mol/m^3
V_FILM = 1.2e-5         # m^3/mol
T_REF = 1000.0          # K
D_EXPONENT = 1.75       # used only in the variable-diffusivity case


def reaction_velocity(T):
    return K0 * np.exp(-E / (R * T))


def solve_layer(T, diffusivity=DIFFUSIVITY, c_bulk=C_BULK, cells=20):
    """Steady diffusion with surface uptake: (flux, surface concentration)."""
    dz = DELTA / cells
    k = reaction_velocity(T)
    matrix = np.zeros((cells + 1, cells + 1))
    rhs = np.zeros(cells + 1)
    # surface node: diffusive arrival equals first-order consumption
    matrix[0, 0] = 1.0 + k * dz / diffusivity
    matrix[0, 1] = -1.0
    for i in range(1, cells):
        matrix[i, i - 1:i + 2] = [-1.0, 2.0, -1.0]
    matrix[cells, cells] = 1.0
    rhs[cells] = c_bulk
    c = np.linalg.solve(matrix, rhs)
    return k * c[0], c[0]


def base_flux(T):
    return solve_layer(T)[0]


def numerical_slope(flux, T, rel_step=1e-4):
    """Minus the central difference of ln(flux) with respect to x."""
    x = 1.0 / (R * T)
    s = rel_step * x
    upper = np.log(flux(1.0 / (R * (x + s))))
    lower = np.log(flux(1.0 / (R * (x - s))))
    return -(upper - lower) / (2 * s)


def numerical_curvature(flux, T, rel_step=3e-4):
    x = 1.0 / (R * T)
    s = rel_step * x
    values = [np.log(flux(1.0 / (R * y))) for y in (x - s, x, x + s)]
    return (values[0] - 2 * values[1] + values[2]) / s**2


h = DIFFUSIVITY / DELTA


def damkohler(T):
    return reaction_velocity(T) / h


def local_energy(T):
    return E / (1.0 + damkohler(T))


print("INPUTS")
print(f"E = {E/1e3:.1f} kJ/mol")
print(f"k0 = {K0:.2e} m/s")
print(f"D = {DIFFUSIVITY:.2e} m^2/s")
print(f"delta = {DELTA:.3f} m")
print(f"h = D/delta = {h:.4f} m/s")
print(f"bulk concentration = {C_BULK:.4f} mol/m^3")
print(f"film molar volume = {V_FILM:.2e} m^3/mol")

print("TABLE: growth and E_num from the diffusion solution")
print("T/K   k/(m/s)    Da         growth/(nm/s) E_num  E/(1+Da) (kJ/mol)")
for T in (800.0, 900.0, 1000.0, 1100.0, 1200.0, 1400.0):
    flux, c_surface = solve_layer(T)
    da = damkohler(T)
    k = reaction_velocity(T)
    slope = numerical_slope(base_flux, T)
    # finite-difference truncation is below one part in a million here
    assert abs(slope / local_energy(T) - 1) < 1e-5
    assert abs(c_surface / C_BULK * (1 + da) - 1) < 1e-9
    assert abs(flux / C_BULK * (1 / k + 1 / h) - 1) < 1e-9
    curvature = numerical_curvature(base_flux, T)
    assert abs(curvature / (-E**2 * da / (1 + da)**2) - 1) < 1e-4
    print(f"{T:.0f}  {k:.3e}  {da:.3e}  {flux*V_FILM*1e9:.4f}"
          f"  {slope/1e3:.3f}  {local_energy(T)/1e3:.3f}")

# Limiting regimes, from the diffusion solution alone
assert abs(numerical_slope(base_flux, 600.0) / E - 1) < 1e-3
assert numerical_slope(base_flux, 2000.0) / E < 1e-3

flux, c_surface = solve_layer(T_REF)
slope_ref = numerical_slope(base_flux, T_REF)
print("WORKED POINT AT 1000 K")
print(f"R T = {R*T_REF/1e3:.4f} kJ/mol")
print(f"E/(R T) = {E/(R*T_REF):.4f}")
print(f"k = {reaction_velocity(T_REF):.5f} m/s")
print(f"Da = {damkohler(T_REF):.4f}")
print(f"surface/bulk concentration = {c_surface/C_BULK:.4f}")
print(f"k_eff = {flux/C_BULK:.5e} m/s")
print(f"flux = {flux:.4e} mol/(m^2 s)")
print(f"apparent energy = {slope_ref/1e3:.2f} kJ/mol")
print(f"apparent energy = {slope_ref/(N_A*e):.4f} eV")
print(f"true barrier E = {E/(N_A*e):.4f} eV")

# Crossover: half depletion found numerically from the diffusion solution
T_cross = brentq(lambda T: solve_layer(T)[1] / C_BULK - 0.5, 800, 1400)
assert abs(T_cross - E / (R * np.log(K0 / h))) < 1e-6
slope_cross = numerical_slope(base_flux, T_cross)
assert abs(slope_cross / (E / 2) - 1) < 1e-5
# The plot must bend most at the crossover
T_scan = np.linspace(900, 1150, 1001)
bend = [-numerical_curvature(base_flux, T) for T in T_scan]
T_bend = T_scan[int(np.argmax(bend))]
assert abs(T_bend - T_cross) < 2.0   # flat maximum on a 0.25 K grid
print("CROSSOVER")
print(f"temperature where Da = 1: {T_cross:.2f} K")
print(f"apparent energy there = {slope_cross/1e3:.2f} kJ/mol")
print(f"temperature of strongest bend = {T_bend:.1f} K")

# Slope of a straight line drawn between two temperatures
T1, T2 = 900.0, 1100.0
x1, x2 = 1 / (R * T1), 1 / (R * T2)
two_point = np.log(base_flux(T2) / base_flux(T1)) / (x1 - x2)
average = quad(lambda u: local_energy(1 / (R * u * x1)),
               x2 / x1, 1.0)[0] / (1.0 - x2 / x1)
closed = E - np.log((1 + damkohler(T2)) / (1 + damkohler(T1))) / (x1 - x2)
assert abs(two_point / average - 1) < 1e-8
assert abs(two_point / closed - 1) < 1e-8
print("TWO-POINT SLOPE, 900 K TO 1100 K")
print(f"two-point apparent energy = {two_point/1e3:.2f} kJ/mol")


# Dropped assumptions, each matched to the base case at T_REF
def flux_variable_diffusivity(T):
    return solve_layer(T, DIFFUSIVITY * (T / T_REF)**D_EXPONENT)[0]


def flux_fixed_pressure(T):
    pressure = C_BULK * R * T_REF
    return solve_layer(T, c_bulk=pressure / (R * T))[0]


da = damkohler(T_REF)
E_h = D_EXPONENT * R * T_REF
slope_D = numerical_slope(flux_variable_diffusivity, T_REF)
slope_p = numerical_slope(flux_fixed_pressure, T_REF)
assert abs(slope_D / ((E + da * E_h) / (1 + da)) - 1) < 1e-5
assert abs(slope_p / (E / (1 + da) - R * T_REF) - 1) < 1e-5
print("DROPPED ASSUMPTIONS AT 1000 K")
print(f"diffusivity exponent = {D_EXPONENT:.2f}")
print(f"transfer energy E_h = {E_h/1e3:.2f} kJ/mol")
print(f"apparent energy, variable D = {slope_D/1e3:.2f} kJ/mol")
print(f"shift from variable D = {(slope_D-slope_ref)/1e3:+.2f} kJ/mol")
print(f"partial pressure = {C_BULK*R*T_REF:.2f} Pa")
print(f"apparent energy, fixed pressure = {slope_p/1e3:.2f} kJ/mol")
print(f"shift from fixed pressure = {(slope_p-slope_ref)/1e3:+.2f} kJ/mol")

print("all assertions hold")
```

Running it gives:

```
INPUTS
E = 150.0 kJ/mol
k0 = 1.00e+06 m/s
D = 2.00e-04 m^2/s
delta = 0.010 m
h = D/delta = 0.0200 m/s
bulk concentration = 0.0100 mol/m^3
film molar volume = 1.20e-05 m^3/mol
TABLE: growth and E_num from the diffusion solution
T/K   k/(m/s)    Da         growth/(nm/s) E_num  E/(1+Da) (kJ/mol)
800  1.608e-04  8.038e-03  0.0191  148.804  148.804
900  1.970e-03  9.848e-02  0.2152  136.552  136.552
1000  1.462e-02  7.310e-01  1.0135  86.654  86.654
1100  7.538e-02  3.769e+00  1.8967  31.454  31.454
1200  2.957e-01  1.478e+01  2.2479  9.504  9.504
1400  2.532e+00  1.266e+02  2.3812  1.175  1.175
WORKED POINT AT 1000 K
R T = 8.3145 kJ/mol
E/(R T) = 18.0409
k = 0.01462 m/s
Da = 0.7310
surface/bulk concentration = 0.5777
k_eff = 8.44609e-03 m/s
flux = 8.4461e-05 mol/(m^2 s)
apparent energy = 86.65 kJ/mol
apparent energy = 0.8981 eV
true barrier E = 1.5546 eV
CROSSOVER
temperature where Da = 1: 1017.67 K
apparent energy there = 75.00 kJ/mol
temperature of strongest bend = 1017.8 K
TWO-POINT SLOPE, 900 K TO 1100 K
two-point apparent energy = 89.58 kJ/mol
DROPPED ASSUMPTIONS AT 1000 K
diffusivity exponent = 1.75
transfer energy E_h = 14.55 kJ/mol
apparent energy, variable D = 92.80 kJ/mol
shift from variable D = +6.14 kJ/mol
partial pressure = 83.14 Pa
apparent energy, fixed pressure = 78.34 kJ/mol
shift from fixed pressure = -8.31 kJ/mol
all assertions hold
```
